# Huang-Rhys factors from one effective mode along a straight relaxation path: test program

```python
# Result under test: for equal harmonic Hessians, one effective mode along the
# straight line between two minima keeps the relaxation energy E, while its
# Huang-Rhys factor S_eff is never below the multimode sum S_tot.
# omega: angular frequency; dQ: mass-weighted displacement (kg^0.5 m);
# eps = hbar*omega: phonon energy; S = omega*dQ^2/(2 hbar): Huang-Rhys factor.
# The script also tests thermal overlaps, widths and neglected effects.
import numpy as np
from scipy import constants as const
from scipy.linalg import expm
from scipy.optimize import minimize_scalar

hbar = const.hbar
meV = 1e-3 * const.e
q_unit = np.sqrt(const.atomic_mass) * const.angstrom


def coth(x):
    return 1.0 / np.tanh(x)


def huang_rhys(omega, dQ):
    return omega * dQ**2 / (2 * hbar)


# --- Random boron-nitrogen chains, starting from Cartesian Hessians ---
rng = np.random.default_rng(7)
n_atoms = 8
masses = np.where(np.arange(n_atoms) % 2 == 0, 11.0, 14.0) * const.atomic_mass
n_chains = 500
largest_chain_ratio = 0.0
for _ in range(n_chains):
    hessian = np.diag(10 ** rng.uniform(0.5, 2.5, n_atoms))
    for i in range(n_atoms - 1):
        spring = 10 ** rng.uniform(1.0, 2.7)
        hessian[i, i] += spring
        hessian[i + 1, i + 1] += spring
        hessian[i, i + 1] -= spring
        hessian[i + 1, i] -= spring
    shift = rng.normal(0, 0.05, n_atoms) * const.angstrom

    def path_energy(t):
        return 0.5 * (t * shift) @ hessian @ (t * shift)

    length2 = np.sum(masses * shift**2)
    h = 0.1
    curvature = (path_energy(h) - 2 * path_energy(0) + path_energy(-h)) / h**2
    omega_line = np.sqrt(curvature / length2)
    squared, vectors = np.linalg.eigh(hessian / np.sqrt(np.outer(masses, masses)))
    omegas = np.sqrt(squared)
    parts = vectors.T @ (np.sqrt(masses) * shift)
    S_modes = huang_rhys(omegas, parts)
    S_line = huang_rhys(omega_line, np.sqrt(length2))
    assert np.isclose(np.sum(S_modes * hbar * omegas), path_energy(1), rtol=1e-9)
    assert np.isclose(S_line * hbar * omega_line, path_energy(1), rtol=1e-9)
    ratio = S_line / S_modes.sum()
    weights = parts**2 / length2
    mean = weights @ omegas
    spread = weights @ (omegas - mean) ** 2
    assert np.isclose(ratio**2, 1 + spread / mean**2, rtol=1e-9)
    low, high = omegas.min(), omegas.max()
    assert 1 - 1e-10 <= ratio <= (low + high) / (2 * np.sqrt(low * high)) + 1e-10
    largest_chain_ratio = max(largest_chain_ratio, ratio)
    two_kT = 2 * const.k * 10 ** rng.uniform(1, 3.5)
    c_modes = coth(hbar * omegas / two_kT)
    c_line = coth(hbar * omega_line / two_kT)
    assert S_line * c_line >= np.sum(S_modes * c_modes) * (1 - 1e-10)
    assert (S_line * omega_line**2 * c_line
            <= np.sum(S_modes * omegas**2 * c_modes) * (1 + 1e-10))

# Partial-fraction series behind the thermal inequalities
y = 1.7
n = np.arange(1, 200001)
series = 1 + 2 * np.sum(y**2 / (y**2 + (np.pi * n) ** 2))
assert abs(series - y * coth(y)) < 1e-5  # omitted tail is about 3e-6

# --- Worked example: round parameters for a model deep centre in hBN ---
eps = np.array([20.0, 60.0, 110.0, 170.0])       # meV
disp = np.array([0.6, 0.4, 0.3, 0.2])            # amu^0.5 angstrom
omega = eps * meV / hbar
dQ = disp * q_unit
T = 300.0
kT = const.k * T / meV
S = huang_rhys(omega, dQ)
E_parts = 0.5 * omega**2 * dQ**2 / meV
E = E_parts.sum()
dQ_total = np.sqrt(np.sum(dQ**2))
omega_eff = np.sqrt(2 * E * meV) / dQ_total
eps_eff = hbar * omega_eff / meV
S_tot = S.sum()
S_eff = huang_rhys(omega_eff, dQ_total)
assert S_eff > S_tot
mean_eps = np.sum(disp**2 * eps) / np.sum(disp**2)
std_eps = np.sqrt(np.sum(disp**2 * (eps - mean_eps) ** 2) / np.sum(disp**2))

# Largest possible ratio for the same frequency range, by scanning two modes
a, b = eps.min(), eps.max()
w = np.linspace(0, 1, 200001)
scan = np.sqrt(w * a**2 + (1 - w) * b**2) / (w * a + (1 - w) * b)
ratio_limit = (a + b) / (2 * np.sqrt(a * b))
assert abs(scan.max() - ratio_limit) < 1e-7
best = np.argmax(scan)
assert abs(w[best] * a + (1 - w[best]) * b - 2 * a * b / (a + b)) < 0.01

# --- Franck-Condon distributions from translated oscillator states ---
size = 160
lower = np.diag(np.sqrt(np.arange(1, size)), 1)
levels = np.arange(size)
change = levels[:, None] - levels[None, :]
net = np.arange(-(size - 1), size)


def overlap_data(frequency, displacement):
    derivative = np.sqrt(frequency / (2 * hbar)) * (lower - lower.T)
    translation = expm(-displacement * derivative)
    population = np.exp(-hbar * frequency * levels / (const.k * T))
    population /= population.sum()
    joint = translation**2 * population[None, :]
    prob = np.bincount((change + size - 1).ravel(), weights=joint.ravel())
    mean_overlap = np.sum(population * np.diag(translation))
    return prob, mean_overlap, translation[0, 0] ** 2


mode_data = [overlap_data(o, q) for o, q in zip(omega, dQ)]
eff_data = overlap_data(omega_eff, dQ_total)
all_cases = list(zip(mode_data, S, eps)) + [(eff_data, S_eff, eps_eff)]
for (prob, mean_overlap, ground), s_value, energy in all_cases:
    factor = coth(energy / (2 * kT))
    average = prob @ net
    assert abs(prob.sum() - 1) < 1e-9
    assert abs(average - s_value) < 1e-7
    assert abs(prob @ (net - average) ** 2 - s_value * factor) < 1e-6
    assert abs(mean_overlap**2 - np.exp(-s_value * factor)) < 1e-9
    assert abs(ground - np.exp(-s_value)) < 1e-9

zero_multi = np.prod([d[2] for d in mode_data])
zero_eff = eff_data[2]
exponent_multi = -2 * np.sum(np.log([abs(d[1]) for d in mode_data]))
exponent_eff = -2 * np.log(abs(eff_data[1]))
width0_multi = np.sqrt(np.sum(S * eps**2))
width0_eff = np.sqrt(S_eff) * eps_eff

# Distribution of energy given to phonons; multimode lines lie on a 10 meV grid
grid_step = 10.0
multi_prob = np.array([1.0])
centre = 0
for (prob, _, _), energy in zip(mode_data, eps):
    stride = int(round(energy / grid_step))
    sparse = np.zeros((len(prob) - 1) * stride + 1)
    sparse[::stride] = prob
    multi_prob = np.convolve(multi_prob, sparse)
    centre += (size - 1) * stride
multi_energy = (np.arange(len(multi_prob)) - centre) * grid_step
eff_prob = eff_data[0]
eff_energy = net * eps_eff


def width(prob, energy):
    average = prob @ energy
    return np.sqrt(prob @ (energy - average) ** 2)


width_multi = width(multi_prob, multi_energy)
width_eff = width(eff_prob, eff_energy)
assert abs(multi_prob @ multi_energy - E) < 1e-4
assert abs(eff_prob @ eff_energy - E) < 1e-4
assert width_eff < width_multi and exponent_eff > exponent_multi
assert abs(width_multi**2 - np.sum(S * eps**2 * coth(eps / (2 * kT)))) < 0.01

hot_kT = const.k * 1e5 / meV
for s_set, e_set in ((S, eps), (np.array([S_eff]), np.array([eps_eff]))):
    hot_variance = np.sum(s_set * e_set**2 * coth(e_set / (2 * hot_kT)))
    assert abs(hot_variance / (2 * hot_kT * E) - 1) < 1e-4


def line_density(prob, energy, target, sigma):
    shape = np.exp(-0.5 * ((target - energy) / sigma) ** 2)
    return prob @ shape / (sigma * np.sqrt(2 * np.pi))


def fourier_density(s_set, e_set, target, sigma):
    tau = np.linspace(-10 / sigma, 10 / sigma, 8001)
    exponent = -0.5 * (sigma * tau) ** 2 - 1j * target * tau
    for s_value, energy in zip(s_set, e_set):
        occupation = 1 / np.expm1(energy / kT)
        exponent = exponent + s_value * (
            (occupation + 1) * (np.exp(1j * energy * tau) - 1)
            + occupation * (np.exp(-1j * energy * tau) - 1))
    return np.sum(np.exp(exponent)).real * (tau[1] - tau[0]) / (2 * np.pi)


target = 1000.0
densities = {}
for sigma in (30.0, 40.0):
    multi = line_density(multi_prob, multi_energy, target, sigma)
    single = line_density(eff_prob, eff_energy, target, sigma)
    assert np.isclose(multi, fourier_density(S, eps, target, sigma), rtol=1e-5)
    assert np.isclose(single, fourier_density([S_eff], [eps_eff], target, sigma),
                      rtol=1e-5)
    assert multi > single
    densities[sigma] = (multi * 1000, single * 1000)  # per eV

# --- Other definitions of a single mode ---
# Line along the initial force: component k moves by step*g_k*dQ_k
g = (eps / eps.max()) ** 2


def force_line_energy(step):
    return np.sum(E_parts * (1 - step * g) ** 2)


found = minimize_scalar(force_line_energy, bounds=(0, 20), method="bounded",
                        options={"xatol": 1e-9})
E_force = E - found.fun
E_force_formula = E * np.sum(eps**4 * disp**2) ** 2 / (
    np.sum(eps**2 * disp**2) * np.sum(eps**6 * disp**2))
assert abs(E_force - E_force_formula) < 1e-5
step = 0.01
second = (force_line_energy(step) - 2 * force_line_energy(0)
          + force_line_energy(-step)) / step**2
omega_force = np.sqrt(second * meV / np.sum((g * dQ) ** 2))
eps_force = hbar * omega_force / meV
S_force = E_force / eps_force
assert E_force < E and S_force < S_tot
# Mode that keeps both E and S_tot, at the price of another length
eps_keep = E / S_tot
disp_keep = np.sqrt(2 * E * meV) / (eps_keep * meV / hbar) / q_unit
assert np.isclose(huang_rhys(eps_keep * meV / hbar, disp_keep * q_unit), S_tot)

# --- Sizes of neglected effects ---
depth = 5000.0  # meV, model depth if the whole path were one Morse coordinate
alpha = np.sqrt(E / depth)


def morse(x):
    return depth * (1 - np.exp(-alpha * x)) ** 2


h = 1e-3
assert abs((morse(h) - 2 * morse(0) + morse(-h)) / h**2 / (2 * E) - 1) < 1e-5
morse_stretch, morse_compress = morse(1.0), morse(-1.0)

soft = 0.9  # frequency of the other charge state relative to this one
x = np.linspace(-14, 14, 40001)
dx = x[1] - x[0]
squeeze_total = 0.0
for o, q, s_value in zip(omega, dQ, S):
    centre_x = q * np.sqrt(o / hbar)
    psi = (soft / np.pi) ** 0.25 * np.exp(-0.5 * soft * (x - centre_x) ** 2)
    slope = np.gradient(psi, dx)
    phonons = 0.5 * np.sum(slope**2 + x**2 * psi**2) * dx - 0.5
    extra = phonons - s_value
    assert abs(extra - (1 - soft) ** 2 / (4 * soft)) < 1e-5
    squeeze_total += extra
E_soft = np.sum(0.5 * (soft * omega) ** 2 * dQ**2) / meV
S_soft = np.sum(huang_rhys(soft * omega, dQ))

# --- Numbers for the text ---
print(f"random chains tested: {n_chains}")
print(f"largest S_eff/S_tot among chains: {largest_chain_ratio:.3f}")
for k in range(len(eps)):
    print(f"mode {k+1}: energy {eps[k]:.0f} meV, dQ {disp[k]:.1f} amu^0.5 A, "
          f"S {S[k]:.4f}, E {E_parts[k]:.2f} meV")
print(f"total dQ: {dQ_total/q_unit:.4f} amu^0.5 A")
print(f"relaxation energy E: {E:.2f} meV = {E*meV:.4e} J")
print(f"weighted mean phonon energy: {mean_eps:.2f} meV")
print(f"weighted standard deviation: {std_eps:.2f} meV")
print(f"effective phonon energy: {eps_eff:.2f} meV")
print(f"S_tot: {S_tot:.4f}")
print(f"S_eff: {S_eff:.4f}")
print(f"S_eff/S_tot: {S_eff/S_tot:.4f}")
print(f"upper limit of ratio for 20-170 meV: {ratio_limit:.4f}")
print(f"zero-phonon weight at 0 K, multimode: {zero_multi:.5f}")
print(f"zero-phonon weight at 0 K, effective: {zero_eff:.5f}")
print(f"multimode/effective zero-phonon weight: {zero_multi/zero_eff:.3f}")
print(f"width (std) at 0 K, multimode: {width0_multi:.1f} meV")
print(f"width (std) at 0 K, effective: {width0_eff:.1f} meV")
print(f"temperature: {T:.0f} K, kT: {kT:.2f} meV")
print(f"overlap exponent at 300 K, multimode: {exponent_multi:.4f}")
print(f"overlap exponent at 300 K, effective: {exponent_eff:.4f}")
print(f"width (std) at 300 K, multimode: {width_multi:.1f} meV")
print(f"width (std) at 300 K, effective: {width_eff:.1f} meV")
print(f"released energy for overlap density: {target/1000:.1f} eV")
for sigma, (multi, single) in densities.items():
    print(f"broadening {sigma:.0f} meV: multimode {multi:.4e} /eV, "
          f"effective {single:.4e} /eV, ratio {multi/single:.2f}")
print(f"force line: recovered energy {E_force:.2f} meV")
print(f"force line: phonon energy {eps_force:.2f} meV, S {S_force:.4f}")
print(f"mode keeping E and S_tot: phonon energy {eps_keep:.2f} meV")
print(f"mode keeping E and S_tot: dQ {disp_keep:.4f} amu^0.5 A")
print(f"Morse depth: {depth/1000:.1f} eV")
print(f"Morse energy, stretched: {morse_stretch:.1f} meV "
      f"({100*(morse_stretch/E-1):+.1f} %)")
print(f"Morse energy, compressed: {morse_compress:.1f} meV "
      f"({100*(morse_compress/E-1):+.1f} %)")
print(f"other-state frequency ratio: {soft:.1f}")
print(f"softened surface: E {E_soft:.2f} meV, S_tot {S_soft:.4f}")
print(f"extra phonons from squeezing, four modes: {squeeze_total:.4f}")
print("done: every assertion held")
```

It prints:

```
random chains tested: 500
largest S_eff/S_tot among chains: 1.518
mode 1: energy 20 meV, dQ 0.6 amu^0.5 A, S 0.8612, E 17.22 meV
mode 2: energy 60 meV, dQ 0.4 amu^0.5 A, S 1.1483, E 68.90 meV
mode 3: energy 110 meV, dQ 0.3 amu^0.5 A, S 1.1842, E 130.26 meV
mode 4: energy 170 meV, dQ 0.2 amu^0.5 A, S 0.8134, E 138.27 meV
total dQ: 0.8062 amu^0.5 A
relaxation energy E: 354.65 meV = 5.6821e-20 J
weighted mean phonon energy: 51.54 meV
weighted standard deviation: 43.65 meV
effective phonon energy: 67.54 meV
S_tot: 4.0070
S_eff: 5.2511
S_eff/S_tot: 1.3105
upper limit of ratio for 20-170 meV: 1.6292
zero-phonon weight at 0 K, multimode: 0.01819
zero-phonon weight at 0 K, effective: 0.00524
multimode/effective zero-phonon weight: 3.470
width (std) at 0 K, multimode: 205.7 meV
width (std) at 0 K, effective: 154.8 meV
temperature: 300 K, kT: 25.85 meV
overlap exponent at 300 K, multimode: 5.7686
overlap exponent at 300 K, effective: 6.0823
width (std) at 300 K, multimode: 210.4 meV
width (std) at 300 K, effective: 166.6 meV
released energy for overlap density: 1.0 eV
broadening 30 meV: multimode 5.2142e-02 /eV, effective 7.6961e-03 /eV, ratio 6.78
broadening 40 meV: multimode 5.3335e-02 /eV, effective 8.5114e-03 /eV, ratio 6.27
force line: recovered energy 250.68 meV
force line: phonon energy 152.46 meV, S 1.6442
mode keeping E and S_tot: phonon energy 88.51 meV
mode keeping E and S_tot: dQ 0.6152 amu^0.5 A
Morse depth: 5.0 eV
Morse energy, stretched: 273.3 meV (-22.9 %)
Morse energy, compressed: 465.6 meV (+31.3 %)
other-state frequency ratio: 0.9
softened surface: E 287.27 meV, S_tot 3.6063
extra phonons from squeezing, four modes: 0.0111
done: every assertion held
```
